# The 004 Bragg-angle separation of strained Si0.8Ge0.2 on Si(001)

**Question**

I am stuck on an exercise about X-ray diffraction from an epitaxial film. A pseudomorphic film of Si0.8Ge0.2 lies on a Si(001) substrate. Using linear Vegard interpolation, I have to find the separation of the film and substrate 004 Bragg angles for Cu K-alpha1 radiation.

I interpolated between the lattice constants of Si and Ge, put the result into Bragg's law, and subtracted the two angles. I get 0.33 degrees. The answer supplied with the exercise is about 0.57 degrees. Doubling mine to get a difference in $2\theta$ gives 0.65 degrees, so that is not the explanation either.

I know that "pseudomorphic" means that the film takes the in-plane lattice constant of the substrate. But the 004 planes are parallel to the surface, so why should the in-plane lattice constant matter? And if there is a strain to include, is it measured from the silicon or from the alloy?

**Answer**

Your 0.33 degrees is the right answer for a different film, one that has relaxed completely to its own cubic lattice. The free alloy has a larger lattice constant than silicon, so your pseudomorphic film is squeezed in the plane, and it responds by expanding along the surface normal. The 004 reflection measures the spacing along that normal, so it sees the squeeze indirectly.

**The free alloy**

Let $x=0.20$ be the Ge fraction, $a_s=0.543102$ nm the lattice constant of Si, and $a_{Ge}=0.5658$ nm a rounded value for Ge. Linear Vegard interpolation gives the lattice constant $a_f$ that the alloy would have if nothing held it:

$$a_f=(1-x)a_s+x\,a_{Ge}=0.8(0.543102)+0.2(0.5658)=0.547642\ \text{nm}.$$

This is where your calculation went straight to Bragg's law. The film has first to be fitted to the substrate.

**The strain and its reference**

The substrate is far thicker than the film, so I take it to be unstrained. The film's in-plane lattice constant is then $a_s$. Hooke's law for the film needs strains measured from the state in which the film has no stress, which is the free alloy. This answers your last question. The in-plane strain is

$$e_\parallel=\frac{a_s-a_f}{a_f}=-0.829\%,$$

where the minus sign means compression.

The strain $e_\perp$ along the normal follows from the free surface. Nothing pulls on the top of the film, so the normal stress $\sigma_{zz}$ vanishes there. In a laterally uniform film, force balance requires $d\sigma_{zz}/dz=0$, so it vanishes throughout the thickness.

For a cubic crystal with its axes along $x,y,z$, the elastic energy density without shear is

$$u=\tfrac12C_{11}(e_{xx}^2+e_{yy}^2+e_{zz}^2)+C_{12}(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx}).$$

A shear would add a positive term proportional to $C_{44}$ and lower nothing, so it is absent for this orientation. Differentiating with respect to $e_{zz}$ gives the normal stress. With $e_{xx}=e_{yy}=e_\parallel$ and $e_{zz}=e_\perp$,

$$\sigma_{zz}=\frac{\partial u}{\partial e_{zz}}=C_{11}e_\perp+2C_{12}e_\parallel=0,$$

and therefore

$$e_\perp=-k\,e_\parallel,\qquad k=\frac{2C_{12}}{C_{11}}.$$

Linear interpolation of rounded elastic constants gives $C_{11}=158.6$ GPa and $C_{12}=60.8$ GPa for the alloy. Then $k=2(60.8)/158.6=0.767$, and $e_\perp=+0.636\%$. Numerical minimization of the full cubic strain energy, with the normal strain and both out-of-plane shears left free, gives the same normal strain and no shear.

**The lattice constant along the normal**

Call this lattice constant $a_p$. Since $e_\perp$ is measured from the free alloy,

$$a_p=a_f(1+e_\perp)=a_f-k\,a_f\frac{a_s-a_f}{a_f}=a_f+k(a_f-a_s).$$

Subtracting $a_s$ from both sides gives a useful form:

$$a_p-a_s=(a_f-a_s)+k(a_f-a_s)=(1+k)(a_f-a_s).$$

The first term, 1, is the natural size difference between the alloy and silicon. The second, $k$, is the extra expansion caused by the in-plane compression. Your calculation kept the first and lost the second. With numbers,

$$a_p=0.543102+1.7667(0.0045396)=0.551122\ \text{nm}.$$

Two percentages are easily confused here. The film is stretched by 0.636% relative to the free alloy, but Bragg's law compares it with silicon. The relative difference that matters for the peak separation is

$$r=\frac{a_p-a_s}{a_s}=1.477\%.$$

**Which planes diffract**

The diamond structure has atoms at heights $0,\tfrac14,\tfrac12,\tfrac34$ of the cell along the normal, two at each height. Treating every site as an average atom, and measuring in units of its scattering amplitude, the structure factor of the $00L$ reflection is

$$F_{00L}=2\left(1+e^{i\pi L/2}+e^{i\pi L}+e^{3i\pi L/2}\right)=2\left(1+e^{i\pi L}\right)\left(1+e^{i\pi L/2}\right).$$

For $L=1$ and $L=3$ the first bracket vanishes. For $L=2$ the second vanishes. For $L=4$ both equal 2, so $F_{004}=8$: all eight atoms scatter in phase. The plane spacing is a quarter of the lattice constant along the normal:

$$d_s=\frac{a_s}{4}=0.135776\ \text{nm},\qquad d_f=\frac{a_p}{4}=0.137781\ \text{nm}.$$

**The two Bragg angles**

Here $\theta$ is the angle between the incident beam and the diffracting planes, and the beam is deflected through $2\theta$. With $\lambda=0.154059$ nm, Bragg's law $\lambda=2d\sin\theta$ gives, from unrounded inputs,

$$\sin\theta_s=\frac{\lambda}{2d_s}=0.567331,\qquad \theta_s=34.564^\circ,$$

$$\sin\theta_f=\frac{\lambda}{2d_f}=0.559075,\qquad \theta_f=33.992^\circ.$$

The separation is

$$\Delta\theta=\theta_s-\theta_f=0.572^\circ\approx0.57^\circ.$$

The film has the larger spacing, so its peak lies at the smaller angle. On a $2\theta$ axis the separation is $1.145^\circ$.

As a check on the use of Bragg's law, one can add the waves scattered by explicit atomic planes, 363 of them for a film 50 nm thick, and look for the maximum. The film alone peaks at $33.992^\circ$ and the substrate alone at $34.564^\circ$, in agreement with the values above.

**A hand estimate, and how good it is**

A small-angle expansion shows where the number comes from. Since $d_f=d_s(1+r)$, Bragg's law gives

$$\sin(\theta_s-\Delta\theta)=\frac{\sin\theta_s}{1+r}.$$

Expand the left side with the subtraction formula, then keep terms up to second order in the small quantities $r$ and $\Delta\theta$ (in radians):

$$\sin\theta_s\left(1-\frac{\Delta\theta^2}{2}\right)-\Delta\theta\cos\theta_s=\sin\theta_s(1-r+r^2).$$

Divide by $\cos\theta_s$ and solve for the linear term:

$$\Delta\theta=\tan\theta_s\left(r-r^2-\frac{\Delta\theta^2}{2}\right).$$

To first order, $\Delta\theta=r\tan\theta_s$. This is accurate enough to insert in the squared term, which becomes $\tfrac12r^2\tan^2\theta_s$. Using $\tan^2\theta_s=1/\cos^2\theta_s-1$,

$$\Delta\theta=\tan\theta_s\left[r-\frac{r^2}{2}\left(1+\frac{1}{\cos^2\theta_s}\right)\right]+O(r^3).$$

The first-order term gives $0.6889\times0.014767=0.01017$ rad, or $0.583^\circ$. This is 1.8% above the full result. Including the second-order term gives $0.572^\circ$.

At first order and with $k$ held fixed, the separation is proportional to $x$. It is about $0.029^\circ$ for each percent of germanium, and it goes to zero for a pure silicon film, as it must.

**The relaxed limit and the cases in between**

Suppose that dislocations have let the film recover a fraction $R$ of the difference between its natural in-plane lattice constant and that of the substrate. Its in-plane lattice constant is then

$$a_\parallel=a_s+R(a_f-a_s).$$

The free-surface condition still holds, with $a_\parallel$ in place of $a_s$ in the in-plane strain:

$$a_p=a_f+k(a_f-a_\parallel)=a_f+k(1-R)(a_f-a_s),$$

so that

$$a_p-a_s=[1+k(1-R)](a_f-a_s).$$

For $R=0$ this is the pseudomorphic result. For $R=1$ the term in $k$ disappears, $a_p=a_f$, and the separation is $0.327^\circ$, which is your number. The ratio of the two separations is 1.75. It is slightly below $1+k=1.77$ because the second-order term reduces the larger separation by a larger fraction.

This also shows what a single 004 measurement cannot do. It supplies one number, while $x$ and $R$ are two unknowns. A smaller separation could mean less germanium or more relaxation. A reflection from planes inclined to the surface, such as 224, depends on $a_\parallel$ as well and can separate the two. In your exercise the word "pseudomorphic" fixes $R=0$.

**Would the two peaks be resolved?**

A thin film has a broad peak because few planes contribute. Let $q=4\pi\sin\theta/\lambda$ be the scattering vector and $t$ the film thickness. Near the maximum, the intensity from many equal planes varies as $(\sin u/u)^2$, where $u=t\,\delta q/2$ and $\delta q$ is the distance from the peak. It falls to half at $u=\pm1.392$, so the full width in $q$ is $4(1.392)/t=0.886(2\pi/t)$. Differentiating the definition of $q$ gives $dq=(4\pi\cos\theta/\lambda)\,d\theta$, and the full width in angle is

$$w=\frac{0.886\,\lambda}{2t\cos\theta_f}.$$

For $t=50$ nm this gives $0.094^\circ$, and the sum over planes gives the same width. The separation is six times larger, so the peaks are distinct. Since $w\propto1/t$, at the same composition and strain the width would equal the separation for a film roughly 8 nm thick.

The substrate's scattered wave also overlaps the film's. In a simple sum of the two, with electron numbers as scattering weights and an assumed smooth loss of amplitude with depth, the separation of the peaks changes by $-0.003^\circ$ for the 50 nm film. The overlap pulls the film peak toward the substrate peak, and the pull grows roughly as $1/t^2$: the change is about $-0.015^\circ$ at 20 nm, $-0.07^\circ$ at 10 nm and $-0.13^\circ$ at 8 nm. For films that thin, the peak position no longer gives the spacing through Bragg's law alone, and the whole curve has to be simulated.

**How far to trust 0.57 degrees for a real film**

For a film 50 nm thick that is fully strained or nearly so, the largest error among the effects sized here comes from the linear Vegard rule itself. Below about 11 nm, the overlap with the substrate's wave is the larger effect. The lattice constant of SiGe lies slightly below the straight line. A rough description subtracts $b\,x(1-x)$ with $b=0.0027$ nm, which here is

$$0.0027\times0.2\times0.8=0.00043\ \text{nm}.$$

That is tiny beside $a_f$, but the separation depends on $a_f-a_s=0.00454$ nm, and about a tenth of that difference is lost. With the composition and elastic constants held fixed, the separation falls to $0.519^\circ$. Someone who read this value with the linear rule would infer $x=0.181$ instead of 0.200. The answer $0.57^\circ$ is therefore correct for the exercise as set, but at this composition linear Vegard should not be used where the germanium content is needed to one percentage point.

The other effects change the separation as follows, each taken alone:

- Relaxation of 5% changes it by $-0.012^\circ$.
- A value of $C_{12}/C_{11}$ larger by 2% changes it by $+0.005^\circ$.
- Finite strain and third-order elasticity, taken together and with rough third-order constants for silicon, change it by $-0.0007^\circ$. The terms nearly cancel, and other sets of third-order constants give up to about $-0.002^\circ$, so only the smallness of this entry is reliable.
- Heating film and substrate together by 10 K changes it by $+0.0004^\circ$, with rough expansion coefficients.
- Refraction changes it by $-0.0002^\circ$.

The refraction entry is small because each peak moves by only about $0.001^\circ$, and both move the same way. The refractive index for X-rays is $n=1-\delta$, with $\delta$ of order $10^{-5}$. If $\theta'$ is the angle inside the crystal, Snell's law reads $\cos\theta=n\cos\theta'$, and Bragg's law inside reads $\lambda/n=2d\sin\theta'$. Combining them,

$$\left(\frac{\lambda}{2d}\right)^2=n^2\sin^2\theta'=n^2-\cos^2\theta\approx\sin^2\theta-2\delta.$$

Writing $\theta=\theta_B+\epsilon$, where $\sin\theta_B=\lambda/(2d)$, gives $\epsilon\sin2\theta_B=2\delta$ to first order, or $\epsilon=2\delta/\sin2\theta_B$. This shifts the substrate peak up by $0.0009^\circ$ and the film peak up by $0.0011^\circ$. Only the difference enters the separation.

Strained SiGe layers with about this composition, and tens of nanometres thick or less, are used in silicon devices. The example's composition and strain are thus realistic. Its thickness of 50 nm deserves a caution: it lies above common equilibrium estimates of the thickness at which dislocations become favourable for 20% germanium. Such a film can be grown strained at low temperature, but it may relax when heated later. Full strain is therefore an assumption to check again after heating. The shift is $-0.012^\circ$ for 5% relaxation, and complete relaxation would bring the separation down to your $0.33^\circ$.

One experimental point can imitate a strain. If the film's planes are tilted by a small angle $\tau$ relative to the substrate's, within the plane of diffraction, then turning the sample through the two peaks gives $\Delta\theta+\tau$ instead of $\Delta\theta$. Rotating the sample by 180 degrees about its surface normal reverses the tilt and gives $\Delta\theta-\tau$. The mean of the two readings is the Bragg-angle separation calculated here.

The numerical output below lists the intermediate values to more digits.

## Computed results

```
Ge fraction x                           0.20
Cu K-alpha1 wavelength                  0.154059 nm
Si lattice constant                     0.543102 nm
Ge lattice constant (rounded)           0.5658 nm
Si C11, C12, C44 (rounded)              [166.  64.  80.] GPa
Ge C11, C12, C44 (rounded)              [129.  48.  67.] GPa
alloy C11, C12                          158.6, 60.8 GPa
k = 2 C12/C11                           0.7667
free alloy lattice constant             0.547642 nm
in-plane strain                         -0.8289 percent
normal strain, formula                  0.6356 percent
normal strain, energy minimum           0.6356 percent
film normal lattice constant            0.551122 nm
004 spacing, substrate                  0.135776 nm
004 spacing, film                       0.137781 nm
relative spacing difference r           1.4767 percent
structure factors 001 002 003 004       0.0 0.0 0.0 8.0
sin(theta), substrate                   0.567331
sin(theta), film                        0.559075
Bragg angle, substrate                  34.5643 deg
Bragg angle, film                       33.9919 deg
SEPARATION in theta                     0.5725 deg
separation in theta                     2061 arcsec
separation in 2theta                    1.1449 deg
plane-sum peak, substrate alone         34.5643 deg
plane-sum peak, film alone              33.9919 deg
first-order estimate                    0.5829 deg
second-order estimate                   0.5723 deg
remainder ratio for r and r/10          981
film planes and thickness               363, 50.01 nm
film peak full width, plane sum         0.0943 deg
film peak full width, formula           0.0943 deg
separation if fully relaxed             0.3266 deg
Changes of the theta separation from neglected effects:
  Vegard bowing 0.0027 nm (rough)       -0.0536 deg
  separation with bowing                0.5189 deg
  x read from it by linear Vegard       0.1809
  5 percent relaxation                  -0.0122 deg
  C12/C11 larger by 2 percent           +0.0049 deg
  third-order elasticity (rough)        -0.00068 deg
  refraction, difference                -0.00023 deg
  refraction shift, substrate           +0.00091 deg
  refraction shift, film                +0.00114 deg
  index decrement, substrate and film   7.44e-06, 9.22e-06
  heating by 10 K (rough)               +0.00043 deg
  film-substrate interference           -0.0026 deg
```
